# Zero Flat-Band Shift Does Not Prove an Absence of Interface States

A metal-oxide-semiconductor capacitor on n-type silicon is swept slowly from accumulation into depletion while a small fast signal measures its capacitance. The curve passes through the flat-band capacitance at the voltage calculated for a perfect interface. Does this agreement show that the interface has no electrically active states?

The belief that it does rests on a sound fact. Charge at the interface changes the gate voltage needed to reach flat band, and interface states can carry such charge. The states considered here are acceptors, neutral when empty and negative when filled. If they are the sole charge present, a zero shift does mean that none of them is charged at flat band. The weak point is the word "sole". Oxides also contain fixed charge, usually positive, which can offset the negative charge of filled acceptors. The flat-band voltage responds to the sum.

## What the gate voltage measures

Let $\psi$ be the potential at the silicon surface relative to the bulk, positive when electrons accumulate. Let $V$ be the gate voltage minus the work-function difference between gate and silicon, so that an ideal capacitor has flat bands at $V=0$. This difference must be known independently, since an error in it displaces the whole curve. Charges $Q$ and capacitances $C$ are per unit area. The fixed charge $Q_f$ is taken as uniform and located at the interface.

The voltage across the oxide is $V-\psi$, so the gate carries $Q_G=C_{ox}(V-\psi)$. The whole structure is neutral, hence $Q_G$ balances the silicon charge $Q_s$, the interface-state charge $Q_{it}$ and $Q_f$:

$$C_{ox}(V-\psi)=-(Q_s+Q_{it}+Q_f),$$

$$V=\psi-\frac{Q_s(\psi)+Q_{it}(\psi)+Q_f}{C_{ox}}.\qquad (1)$$

At flat band $\psi=0$ and $Q_s=0$. The shift from the ideal value is therefore

$$\Delta V_{FB}=-\frac{Q_f+Q_{it}(0)}{C_{ox}}.\qquad (2)$$

A zero shift gives one equation, $Q_f=-Q_{it}(0)$, for two unknown charges. It also refers to a single surface potential and says nothing about how $Q_{it}$ changes elsewhere.

## How many acceptors are filled

Measure energy $E$ in eV from midgap, so that a surface potential of $\psi$ volts moves the Fermi level by $\psi$ eV relative to the surface bands. Write $kT$ in eV; the same number in volts is the thermal voltage. Let the acceptors have constant density $D$, per area and per eV, from midgap to the conduction edge at $E_g/2$. Any degeneracy factor is absorbed in the level energies. With the bulk Fermi level at $E_F$, the Fermi level at the surface is $F=E_F+\psi$, and the occupancy is $f(E)=1/[1+e^{(E-F)/kT}]$.

An antiderivative of $f$ is $-kT\ln[1+e^{(F-E)/kT}]$, as differentiation confirms. Since each filled acceptor carries $-q$,

$$Q_{it}=-qD\,kT\left[\ln(1+e^{F/kT})-\ln(1+e^{(F-E_g/2)/kT})\right].\qquad (3)$$

When $F$ lies several $kT$ inside both ends of the band, the first logarithm is nearly $F/kT$ and the second nearly zero. Then $Q_{it}\approx-qDF$: the states between midgap and the Fermi level are filled.

Take a 20 nm oxide at 300 K, a donor density $N_D=10^{15}$ cm$^{-3}$ and $D=5\times10^{11}$ cm$^{-2}$eV$^{-1}$. With $kT=0.02585$ eV, a gap of 1.12 eV and a conduction-band density $N_c=2.82\times10^{19}$ cm$^{-3}$, full ionization gives

$$E_F=\frac{E_g}{2}-kT\ln\frac{N_c}{N_D}=0.560-0.265=0.295\ \text{eV}.$$

The filled density at flat band is about $5\times10^{11}\times0.295\approx1.48\times10^{11}$ cm$^{-2}$. With $C_{ox}=172.7$ nF/cm$^2$, these states alone shift flat band by

$$\frac{(1.602\times10^{-19})(1.476\times10^{11})}{1.727\times10^{-7}}\ \text{V}=+137\ \text{mV}.$$

A positive fixed charge of the same density shifts it by $-137$ mV. Together they give zero, with some $10^{11}$ filled states on every square centimetre.

## Why the rest of the curve is not restored

The capacitance must now be related to $\psi$. In the range considered, holes are negligible and electrons obey Boltzmann statistics. With $u=\phi/kT$ for the local potential $\phi$, Poisson's equation is

$$\frac{d^2\phi}{dx^2}=\frac{qN_D}{\varepsilon_s}(e^{u}-1).$$

Multiply by $2\,d\phi/dx$. The left side becomes the derivative of $(d\phi/dx)^2$, and integration from the field-free bulk gives

$$\left(\frac{d\phi}{dx}\right)^2=2\left(\frac{kT}{L_D}\right)^2(e^u-u-1),\qquad L_D^2=\frac{\varepsilon_s kT}{qN_D}.$$

Gauss's law gives $Q_s=\varepsilon_s\,d\phi/dx$ at the surface. The potential decays into the bulk, so $Q_s$ has the sign opposite to $\psi$. With $u=\psi/kT$ from here on,

$$Q_s=-\mathrm{sgn}(u)\frac{\varepsilon_s kT}{L_D}\sqrt{2(e^u-u-1)},$$

$$C_s=-\frac{dQ_s}{d\psi}=\frac{\varepsilon_s}{L_D}\,\frac{|e^u-1|}{\sqrt{2(e^u-u-1)}}.$$

For small $u$ the root tends to $|u|$, so $C_s(0)=\varepsilon_s/L_D$. Here $L_D=129$ nm and $C_s(0)=80.1$ nF/cm$^2$.

Suppose the measuring signal is so fast that the states keep their charge during a cycle, although they follow the slow sweep. Then $dQ_{it}=0$ and

$$dQ_G=C_{ox}(dV-d\psi)=-dQ_s=C_s\,d\psi.$$

The middle equality gives $d\psi/dV=C_{ox}/(C_{ox}+C_s)$, and hence

$$C_{HF}=\frac{dQ_G}{dV}=\frac{C_{ox}C_s}{C_{ox}+C_s}.\qquad (4)$$

No interface charge appears in (4). Moreover, $C_{HF}$ identifies $\psi$ uniquely, because $C_s$ rises throughout. Its logarithmic derivative is

$$\frac{d\ln C_s}{du}=\frac{e^u}{e^u-1}-\frac{e^u-1}{2(e^u-u-1)}=\frac{e^u(\sinh u-u)}{(e^u-1)(e^u-u-1)}.$$

The factors $\sinh u-u$ and $e^u-1$ have the same sign, and $e^u-u-1$ is positive, so the result is positive for $u\neq0$; its limit at $u=0$ is $1/3$. Equal high-frequency capacitance therefore means equal surface potential.

Now compare the real and ideal curves at equal capacitance. The terms $\psi$ and $Q_s$ in (1) are common to both and cancel. Choosing $Q_f=-Q_{it}(0)$ leaves

$$\Delta V(\psi)=-\frac{Q_{it}(\psi)-Q_{it}(0)}{C_{ox}}.\qquad (5)$$

This is zero at flat band. In depletion the acceptors lose electrons, $Q_{it}$ becomes less negative, and $\Delta V<0$. In accumulation more acceptors fill and $\Delta V>0$. The two sides of the curve are pulled apart about a point that stays in place.

For $\psi=-0.20$ V the Fermi level sweeps about 0.20 eV of states and empties $1.0\times10^{11}$ cm$^{-2}$ of them. The resulting displacement is about $-93$ mV. A numerical solution of Poisson's equation, with the states represented as discrete levels and their occupancy frozen during the fast signal, gives these voltages at equal capacitance:

| $\psi$ (V) | $C/C_{ox}$ | ideal (mV) | with both charges (mV) |
|---:|---:|---:|---:|
| −0.20 | 0.112 | −244.0 | −336.5 |
| −0.10 | 0.159 | −128.8 | −175.2 |
| 0 | 0.317 | 0.0 | 0.0 |
| +0.05 | 0.493 | 83.9 | 107.1 |
| +0.10 | 0.701 | 211.2 | 257.6 |

Between the first and last rows the real curve is 139 mV wider than the ideal one, although its flat-band shift vanishes.

## The slope at flat band

The stretching is already present at the point of agreement. Define $C_{it}=-dQ_{it}/d\psi$. Differentiating (3) gives

$$C_{it}=qD\,[f(0)-f(E_g/2)]\approx qD,$$

because the lower edge is nearly full and the upper edge nearly empty. Numerically $C_{it}=80.1$ nF/cm$^2$; its equality with $C_s(0)$ is an accident of the chosen parameters. Differentiating (1), with $Q_f$ constant,

$$\frac{dV}{d\psi}=1+\frac{C_s+C_{it}}{C_{ox}}.$$

The slope of the measured curve is $(dC_{HF}/d\psi)/(dV/d\psi)$, and by (4) its numerator is the same with and without states. Relative to the ideal slope at flat band, the real slope is

$$\frac{C_{ox}+C_s}{C_{ox}+C_s+C_{it}}=\frac{172.7+80.1}{172.7+80.1+80.1}=0.759.$$

Fixed charge is absent from this ratio. The numerical solution separates the two effects:

| charges present | shift (mV) | relative slope |
|---|---:|---:|
| none | 0.0 | 1.000 |
| states | +136.9 | 0.759 |
| fixed charge | −136.9 | 1.000 |
| both | 0.0 | 0.759 |

Fixed charge translates the curve rigidly. It can bring any one point back to its ideal place, but it cannot undo a change of shape.

## Recovering what the shift conceals

Differentiating (5) gives $d\Delta V/d\psi=C_{it}/C_{ox}$. Where $D$ varies little over a few $kT$, $C_{it}\approx qD$ and

$$D\approx\frac{C_{ox}}{q}\frac{d\Delta V}{d\psi}.$$

Between $\psi=-0.10$ V and flat band, $\Delta V$ changes by 46.4 mV. Thus

$$D\approx\frac{1.727\times10^{-7}}{1.602\times10^{-19}}\times\frac{0.0464}{0.10}=5.0\times10^{11}\ \text{cm}^{-2}\text{eV}^{-1},$$

which is the density put into the model. The method needs an ideal curve, and therefore reliable values of doping and oxide capacitance.

A sufficiently slow measuring signal offers another route. The states then follow it, $C_s$ in (4) is replaced by $C_s+C_{it}$, and the flat-band capacitance rises from 54.7 to 83.1 nF/cm$^2$. Without states, the two values would agree at flat band in this model.

Temperature also disturbs the cancellation. Cooling to 250 K moves the bulk Fermi level towards the conduction band and fills more acceptors. With the gap, the effective level energies, $D$ and $Q_f$ held fixed, the shift relative to the ideal capacitor at the same temperature becomes $+23$ mV. At 350 K it is $-24$ mV. Fixed charge alone would give the same shift, $-Q_f/C_{ox}$, at each temperature.

The doping type matters too. On p-type silicon with its Fermi level well below midgap, these acceptors are almost empty at flat band. If they are the only states, the same interface would then show nearly the full $-137$ mV of the fixed charge. Donor states between the Fermi level and midgap, if present, would be mostly empty and positive, and would make the shift more negative still.

## When stretch-out is absent, and when it misleads

Interface states stretch the curve only if the sweep changes their occupancy. Consider acceptors of the same density $D$ lying between 0.16 and 0.36 eV below midgap. They hold $1.0\times10^{11}$ electrons per cm$^2$ and stay filled over the range in the first table. With their charge compensated at flat band, the displacement at $\psi=-0.20$ and $+0.10$ V is at most 0.001 mV. Such states act as negative fixed charge, so an undistorted curve excludes only states whose occupancy the sweep would have changed.

Conversely, stretch-out alone does not prove that states are present. If $Q_f$ varies from place to place, over distances large compared with the oxide thickness and the depletion width, the capacitor acts as a set of parallel capacitors with different shifts, and their summed curve is broadened. A Gaussian variation with a standard deviation of 30% of $Q_f$, without any interface states, widens the interval between the capacitances of the first and last rows by 10 mV. That is much less than 139 mV here, but the same unevenness would outweigh the roughly 3 mV of widening caused by states fifty times sparser.

## The fast signal is not infinitely fast

At a measuring frequency of 1 MHz the frozen-state assumption can fail, depending on how quickly the states capture electrons. Let the states exchange electrons with the conduction band. For surface electron density $n_s$, capture cross section $\sigma$ and thermal speed $v$, set $\tau=1/(\sigma v n_s)$. A level obeys

$$\frac{df}{dt}=\sigma v n_s(1-f)-ef.$$

In equilibrium, with $f=f_0$, the emission rate is $e=(1-f_0)/(\tau f_0)$, so the total relaxation rate is $1/\tau+e=1/(\tau f_0)$. A small signal $\delta\psi$ at angular frequency $\omega$ changes $n_s$ by $n_s\delta\psi/kT$. Linearizing,

$$j\omega\,\delta f=\frac{1-f_0}{\tau}\frac{\delta\psi}{kT}-\frac{\delta f}{\tau f_0},\qquad
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\frac{\delta\psi}{kT}.$$

Since $f_0(1-f_0)\,dE/kT=-df_0$, summing over a wide uniform band gives

$$C_{it}(\omega)=qD\int_0^1\frac{df_0}{1+j\omega\tau f_0}=qD\,\frac{\ln(1+j\omega\tau)}{j\omega\tau}.$$

This tends to $qD$ for slow signals and to zero for fast ones. The measured capacitance, expressed as a capacitor in parallel with a conductance, is the real part of (4) with $C_s$ replaced by $C_s+C_{it}(\omega)$.

For $\sigma=10^{-16}$ cm$^2$ and $v=2\times10^7$ cm/s, both rough values, $\omega\tau=3.1$ at flat band: the states respond in part. The extra capacitance makes the flat-band reading appear at $-40$ mV although the true shift is zero. For $\sigma=10^{-15}$ cm$^2$ the apparent shift is $-106$ mV.

The cancellation can still deceive. Reducing $Q_f/q$ to $1.05\times10^{11}$ cm$^{-2}$ in the first case, or $3.4\times10^{10}$ cm$^{-2}$ in the second, brings the apparent shift to zero. The remaining displacements, read at the ideal capacitances for two values of $\psi$, are:

| $\sigma$ (cm$^2$) | at $\psi=-0.20$ V | at $\psi=+0.05$ V |
|---:|---:|---:|
| $10^{-16}$ | −53 mV | +1 mV |
| $10^{-15}$ | +9 mV | +38 mV |

In the first case the curve almost meets the ideal one at a second point as well, yet is far from it in depletion. In the second case even the sign in depletion has changed. The distortion survives, but at this frequency the frozen-state formula is unreliable: in the second case, applied between $\psi=-0.20$ V and flat band, it would give a negative density.

## The model beside a real interface

The chosen $D$ is roughly that of a thermally grown oxide on silicon before a hydrogen anneal. It is far above a good annealed interface, where about $10^{10}$ cm$^{-2}$eV$^{-1}$ is a rough typical value. Equation (5) is proportional to $D$, so the 93 mV displacement would then fall to about 2 mV, easily hidden by an error of a few per cent in the doping. Real densities also vary with energy; (2) and (5) still hold, but (3) must be replaced by an integral over the actual density. Donor states below midgap, omitted here, would add about 0.3 mV at $\psi=-0.20$ V if they had the same density. Over the range in the first table the oxide field stays below 0.1 MV/cm, far from breakdown at roughly 10 MV/cm; it grows further into accumulation. For the two cross sections tried above, the partial response at 1 MHz is a large correction: it moves the apparent flat band by about 40 and 106 mV. A smaller cross section would reduce this shift. The model also has no series resistance. At this doping the silicon has a resistivity of roughly 4.6 Ω cm, so a 0.5 mm wafer under a contact wide compared with its thickness adds about $R=0.23$ Ω cm$^2$. This divides the parallel capacitance by $1+(\omega RC)^2$. Left uncorrected at 1 MHz, it moves the apparent flat band by about 1 mV and widens the interval between the capacitances of the first and last rows by about 21 mV, with no interface charge at all.

What a zero shift does establish, given correct values of the work-function difference, doping and oxide capacitance, truly frozen states, negligible or corrected series resistance, and uniform charge with none deeper in the oxide, is that the net interface charge vanishes at flat band. States whose occupancy can change must be sought in how that charge varies with surface potential or temperature, or in how the capacitance varies with frequency. In such measurements, states that stay filled throughout remain indistinguishable from fixed charge.

## Calculated quantities

```
temperature 300 K, kT 25.85 meV, gap 1.12 eV
donor density 1.0e+15 cm^-3, oxide 20 nm
relative permittivity: Si 11.7, SiO2 3.9
acceptor density D 5.0e+11 cm^-2 eV^-1, midgap to Ec
conduction-band density Nc 2.82e+19 cm^-3
bulk Fermi level above midgap 0.295 eV
Debye length 129.3 nm
Cox 172.7, Cs(0) 80.1, Cit 80.1 nF/cm2
filled acceptors at flat band = Qf/q 1.476e+11 cm^-2
Qf/Cox 136.9 mV
Poisson solution: flat-band shift, C-V slope relative to ideal
  ideal: 0.0 mV, 1.000
  states only: 136.9 mV, 0.759
  fixed charge only: -136.9 mV, 1.000
  both: 0.0 mV, 0.759
slope ratio from formula 0.759
psi (V), C/Cox, V ideal (mV), V both (mV), difference (mV)
  -0.20, 0.112, -244.0, -336.5, -92.5
  -0.10, 0.159, -128.8, -175.2, -46.4
  +0.00, 0.317, 0.0, 0.0, 0.0
  +0.05, 0.493, 83.9, 107.1, 23.2
  +0.10, 0.701, 211.2, 257.6, 46.4
D recovered from stretch-out 5.00e+11 cm^-2 eV^-1
flat band, both: C high-freq 54.7 nF/cm2
flat band, both: C low-freq 83.1 nF/cm2
deep filled states: density 1.00e+11 cm^-2
deep filled states: largest stretch 0.001 mV
ac check: 1 MHz, thermal speed 2e+07 cm/s
 cross section 1e-16 cm2: omega*tau 3.14 at flat band
  apparent flat-band shift -39.7 mV
  Qf/q for zero apparent shift 1.05e+11 cm^-2
  then left at C of psi=-0.20 V: -53.2 mV
  then left at C of psi=+0.05 V: 0.9 mV
 cross section 1e-15 cm2: omega*tau 0.31 at flat band
  apparent flat-band shift -105.8 mV
  Qf/q for zero apparent shift 3.35e+10 cm^-2
  then left at C of psi=-0.20 V: 9.2 mV
  then left at C of psi=+0.05 V: 37.5 mV
flat-band shift at 250 K, same Qf: 23.2 mV
flat-band shift at 350 K, same Qf: -23.7 mV
state response time at psi=-0.20 V 1.15 ms (1e-16 cm2)
widening psi=-0.20 to +0.10 V, states 138.9 mV
same, uneven Qf (30% rms), no states 10.4 mV
lower-half donor states at psi=-0.20 V 0.30 mV
largest oxide field 0.079 MV/cm
tunnelling exponent 234 (barrier 3.1 eV)
surface electrons/Nc at psi=+0.10 V 1.7e-03
confinement energy at psi=+0.10 V 12.2 meV
```
